# Simulating exciton hopping and the nonmonotonic Stokes shift in quantum wells: verification in Python

```python
# Result under test: excitons hopping between random localised sites with
# Miller-Abrahams rates and a finite lifetime can have a Stokes shift S(T) that
# first rises with temperature, passes a maximum and then falls.
# S = mean absorption energy - mean time-integrated emission energy.
# Energies in meV, lengths in nm, temperatures in K, rates in units of 1/lifetime.
# rate[i, j]: hop from i to j;  p[i]: probability that light leaves from site i;
# V[i]: mean final emission energy of an exciton that is now at site i.
import numpy as np
from scipy import constants as const
from scipy.linalg import lu_factor, lu_solve

rng = np.random.default_rng(20417)
KB = const.k / const.e * 1e3          # meV/K
SIGMA = 10.0                          # width of site energies, meV
DENSITY = 0.01                        # sites per nm^2
ALPHA = 4.0                           # decay length, nm
NU0 = 1e13                            # attempt rate, 1/s
TAU = 5e-9                            # radiative lifetime, s
ATTEMPTS = NU0 * TAU
N_SITES, N_SAMPLES = 500, 20


def make_sample(n):
    """Periodic square with n random sites: energies, distances, upward steps."""
    side = np.sqrt(n / DENSITY)
    xy = rng.random((n, 2)) * side
    diff = xy[:, None, :] - xy[None, :, :]
    diff -= side * np.round(diff / side)
    dist = np.sqrt((diff ** 2).sum(axis=2))
    np.fill_diagonal(dist, np.inf)
    energy = rng.normal(0.0, SIGMA, n)
    rise = np.maximum(energy[None, :] - energy[:, None], 0.0)
    return energy, dist, rise


def hop_rates(sample, temperature, attempts=ATTEMPTS):
    energy, dist, rise = sample
    tunnel = attempts * np.exp(-2.0 * dist / ALPHA)
    if temperature == 0:
        return tunnel * (rise == 0)
    return tunnel * np.exp(-rise / (KB * temperature))


def solve(rate, energy, feed=None):
    """Emission probabilities p and mean final energies V."""
    n = len(energy)
    matrix = -rate.T.copy()
    matrix[np.diag_indices(n)] += 1.0 + rate.sum(axis=1)
    factors = lu_factor(matrix)
    feed = np.full(n, 1.0 / n) if feed is None else feed
    return lu_solve(factors, feed), lu_solve(factors, energy, trans=1)


def stokes(sample, temperature, attempts=ATTEMPTS):
    energy = sample[0]
    p, _ = solve(hop_rates(sample, temperature, attempts), energy)
    return energy.mean() - p @ energy


def stokes_slope(sample, temperature, rate, p, V):
    """dS/dT from the adjoint formula."""
    change = rate * sample[2] / (KB * temperature ** 2)
    return -(p @ (change @ V) - (p * V) @ change.sum(axis=1))


def walk(rate, doublings, walkers):
    """Monte Carlo; one move covers up to 2**doublings hops.
    Hop counts and ages are meaningful only for doublings = 0."""
    n = len(rate)
    total = 1.0 + rate.sum(axis=1)
    hop = rate / total[:, None]
    emit = np.diag(1.0 / total)
    for _ in range(doublings):
        emit = emit + hop @ emit
        hop = hop @ hop
        hop[hop < 1e-30] = 0.0        # avoids slow subnormal numbers
    table = np.cumsum(np.hstack([hop, emit]), axis=1)
    table /= table[:, -1:]
    flat = (table + np.arange(n)[:, None]).ravel()
    site = rng.integers(n, size=walkers)
    final = np.zeros(walkers, dtype=int)
    hops, age = np.zeros(walkers), np.zeros(walkers)
    alive = np.arange(walkers)
    while alive.size:
        here = site[alive]
        age[alive] += rng.exponential(size=alive.size) / total[here]
        pick = np.searchsorted(flat, here + rng.random(alive.size), side="right")
        pick = np.minimum(pick - 2 * n * here, 2 * n - 1)
        done = pick >= n
        final[alive[done]] = pick[done] - n
        alive, pick = alive[~done], pick[~done]
        hops[alive] += 1
        site[alive] = pick
    return final, hops, age


def mean_error(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


print(f"site energy width {SIGMA:.1f} meV, decay length {ALPHA:.1f} nm")
print(f"site density {DENSITY * 1e14:.2e} cm^-2, density*length^2 {DENSITY * ALPHA**2:.3f}")
print(f"attempt rate {NU0:.1e} s^-1, lifetime {TAU * 1e9:.1f} ns, product {ATTEMPTS:.1e}")
print(f"reach of one hop within a lifetime {ALPHA / 2 * np.log(ATTEMPTS):.2f} nm")
print(f"samples {N_SAMPLES}, sites in each {N_SITES}")

# --- limits: infinite temperature and infinite lifetime
small = make_sample(40)
assert abs(stokes(small, 1e12)) < 1e-5
p_long, _ = solve(hop_rates(small, 150.0, 1e9), small[0])
boltzmann = np.exp(-small[0] / (KB * 150.0))
boltzmann /= boltzmann.sum()
assert np.max(np.abs(p_long / boltzmann - 1.0)) < 1e-3

# --- nearly degenerate pair with a common deep sink (lifetime = 1, sink at -1)
pair_energy = np.array([0.0, 0.0, -1.0])
feed = np.array([0.5, 0.5, 0.0])
pair_changes = []
for _ in range(300):
    exit_a, exit_b, link = np.exp(rng.normal(0.0, 1.5, 3))
    x = rng.uniform(0.05, 1.0)
    summed = 0.0
    for k_low, k_up in ((exit_a, exit_b), (exit_b, exit_a)):
        result = []
        for upward in (0.0, x * link):
            r = np.array([[0, upward, k_low], [link, 0, k_up], [0, 0, 0]], float)
            result.append(solve(r, pair_energy, feed)[0] @ pair_energy)
        direct = result[1] - result[0]
        ki, kj = 1 + k_low, 1 + k_up
        weight = 0.5 * x * link * kj * (kj + 2 * link) / (
            (kj + link) * (ki * kj + link * ki + x * link * kj))
        assert abs(direct - weight * (k_low / ki - k_up / kj)) < 1e-12
        summed += direct
    pair_changes.append(summed / 2)
assert max(pair_changes) < 1e-13
print(f"pair test: mean energy change {np.mean(pair_changes):.4f} of the sink depth")

# --- plain one-hop Monte Carlo against the linear equations, short lifetime
samples = [make_sample(N_SITES) for _ in range(N_SAMPLES)]
first = samples[0]
short = hop_rates(first, 60.0, 200.0)
p, _ = solve(short, first[0])
final, hops, age = walk(short, 0, 20000)
for label, data, expected in (("emission energy (meV)", first[0][final], p @ first[0]),
                              ("hops per exciton", hops, p @ short.sum(axis=1)),
                              ("age at emission (lifetimes)", age, 1.0)):
    m, e = mean_error(data)
    print(f"one-hop MC, 60 K, 20 ps: {label} {m:.3f} +- {e:.3f}, equations {expected:.3f}")
    assert abs(m - expected) < 4.5 * e

# --- slope formula against finite differences
for t in (20.0, 150.0):
    rate = hop_rates(first, t)
    p, V = solve(rate, first[0])
    h = 0.02
    numeric = (stokes(first, t + h) - stokes(first, t - h)) / (2 * h)
    assert np.isclose(stokes_slope(first, t, rate, p, V), numeric, rtol=1e-3, atol=1e-6)

# --- ensemble: shift, width, slope, and exact split into escape and heating
temps = np.array([0, 5, 10, 20, 30, 40, 50, 60, 70, 80, 100, 120, 150, 200, 300.0])
shift, width, slope, escape, heating = (np.zeros((N_SAMPLES, len(temps))) for _ in range(5))
for s, sample in enumerate(samples):
    energy = sample[0]
    for k, t in enumerate(temps):
        rate = hop_rates(sample, t)
        p, V = solve(rate, energy)
        assert abs(p.sum() - 1.0) < 1e-8
        shift[s, k] = energy.mean() - p @ energy
        width[s, k] = np.sqrt(p @ energy ** 2 - (p @ energy) ** 2)
        if t == 0:
            rate_cold, p_cold = rate, p
            continue
        slope[s, k] = stokes_slope(sample, t, rate, p, V)
        terms = p_cold[:, None] * (rate - rate_cold) * (V[:, None] - V[None, :])
        escape[s, k] = terms[terms > 0].sum()
        heating[s, k] = -terms[terms < 0].sum()
        balance = escape[s, k] - heating[s, k]
        assert abs(balance - (shift[s, k] - shift[s, 0])) < 1e-6

S = shift.mean(axis=0)
S_err = shift.std(axis=0, ddof=1) / np.sqrt(N_SAMPLES)
GAP_A, GAP_B = 0.5, 200.0             # rough gap shrinkage: meV/K and K
line = -(S - S[0]) - GAP_A * temps ** 2 / (temps + GAP_B)
print(f"rough gap shrinkage parameters {GAP_A:.2f} meV/K and {GAP_B:.0f} K")
print("T(K)  S(meV)  error  width  escape  heating  line displacement (all meV)")
for k, t in enumerate(temps):
    print(f"{t:4.0f} {S[k]:7.3f} {S_err[k]:6.3f} {width[:, k].mean():6.3f} "
          f"{escape[:, k].mean():7.3f} {heating[:, k].mean():7.3f} {line[k]:8.3f}")

# --- the maximum, located by the zero of the ensemble slope
top = int(np.argmax(S))
mean_slope = slope.mean(axis=0)
low = top if mean_slope[top] > 0 else top - 1
assert low >= 1 and mean_slope[low] > 0 > mean_slope[low + 1]
T_peak = temps[low] + (temps[low + 1] - temps[low]) * mean_slope[low] / (
    mean_slope[low] - mean_slope[low + 1])
at_peak = np.array([stokes(sample, T_peak) for sample in samples])
S_peak, S_peak_err = mean_error(at_peak)
gain, gain_err = mean_error(at_peak - shift[:, 0])
fall, fall_err = mean_error(at_peak - shift[:, -1])
assert gain > 4 * gain_err and fall > 4 * fall_err
print(f"maximum at {T_peak:.1f} K, kT/width {KB * T_peak / SIGMA:.3f}")
print(f"shift at maximum {S_peak:.3f} +- {S_peak_err:.3f} meV")
print(f"rise above 0 K {gain:.3f} +- {gain_err:.3f} meV (paired samples)")
print(f"fall from maximum to 300 K {fall:.3f} +- {fall_err:.3f} meV")
equilibrium = SIGMA ** 2 / (KB * temps[-1])
print(f"equilibrium shift of an infinite system: at maximum {SIGMA**2 / (KB * T_peak):.3f}, at 300 K {equilibrium:.3f} meV")
assert 0.85 < S[-1] / equilibrium < 1.05

# --- Monte Carlo with hop doubling at the full lifetime, first sample
for t, doublings in ((0.0, 0), (T_peak, 10), (300.0, 10)):
    rate = hop_rates(first, t)
    p, _ = solve(rate, first[0])
    final, _, _ = walk(rate, doublings, 20000)
    m, e = mean_error(first[0].mean() - first[0][final])
    expected = first[0].mean() - p @ first[0]
    print(f"MC sample 1, {t:.1f} K: shift {m:.3f} +- {e:.3f}, equations {expected:.3f} meV, "
          f"hops {p @ rate.sum(axis=1):.1f}")
    assert abs(m - expected) < 4.5 * e

# --- larger boxes
big, big_err = mean_error([stokes(make_sample(1200), T_peak) for _ in range(8)])
print(f"boxes of 1200 sites at maximum: {big:.3f} +- {big_err:.3f} meV")
assert abs(big - S_peak) < 4.5 * np.hypot(big_err, S_peak_err)

# --- rough measures of neglected effects
# The stimulated phonon factor is close to 1 for a 10 meV step but grows for smaller
# steps; including it in all rates raises S near the maximum by about 0.6 meV,
# which is comparable with the thermal rise.
double = np.mean([stokes(sample, T_peak, 2 * ATTEMPTS) for sample in samples])
print(f"attempt rate doubled: shift at {T_peak:.1f} K changes by {double - S_peak:.3f} meV")
print(f"stimulated phonon factor for a step of {SIGMA:.0f} meV at maximum (larger for smaller steps) "
      f"{1 / (1 - np.exp(-SIGMA / (KB * T_peak))):.3f}")
close = np.mean([(sample[1].min(axis=1) < ALPHA).mean() for sample in samples])
print(f"share of sites with a neighbour nearer than the decay length {close:.3f}")
PAIRS = 3e9                           # electron-hole pairs per cm^2
M_E, M_H, BINDING = 0.07, 0.20, 9.0   # rough masses (m0) and binding energy (meV)
crowd = []
for sample in samples:
    p, _ = solve(hop_rates(sample, T_peak), sample[0])
    crowd.append(PAIRS * 1e-14 * N_SITES / DENSITY * np.sum(p ** 2))
print(f"pair density {PAIRS:.1e} cm^-2: mean site filling met at maximum {np.mean(crowd):.3f}")
print(f"rough masses {M_E:.2f}, {M_H:.2f} m0; exciton binding {BINDING:.1f} meV")
for t in (T_peak, 300.0):
    states = const.m_e * const.k * t / (2 * np.pi * const.hbar ** 2) * 1e-4
    bound = DENSITY * 1e14 * np.exp(0.5 * (SIGMA / (KB * t)) ** 2)
    K = M_E * M_H * states ** 2 * np.exp(-BINDING / (KB * t)) / bound
    ionised = 2 * K / (K + np.sqrt(K * K + 4 * K * PAIRS))
    print(f"dissociated share, estimate without site blocking or free excitons, at {t:.1f} K: {ionised:.3f}")

print("verified")
```

Running it gives:

```
site energy width 10.0 meV, decay length 4.0 nm
site density 1.00e+12 cm^-2, density*length^2 0.160
attempt rate 1.0e+13 s^-1, lifetime 5.0 ns, product 5.0e+04
reach of one hop within a lifetime 21.64 nm
samples 20, sites in each 500
pair test: mean energy change -0.0196 of the sink depth
one-hop MC, 60 K, 20 ps: emission energy (meV) -8.940 +- 0.059, equations -8.899
one-hop MC, 60 K, 20 ps: hops per exciton 16.122 +- 0.184, equations 16.150
one-hop MC, 60 K, 20 ps: age at emission (lifetimes) 1.003 +- 0.007, equations 1.000
rough gap shrinkage parameters 0.50 meV/K and 200 K
T(K)  S(meV)  error  width  escape  heating  line displacement (all meV)
   0  18.390  0.182  5.301   0.000   0.000   -0.000
   5  18.651  0.172  5.208   0.402   0.141   -0.322
  10  18.871  0.164  5.145   0.789   0.308   -0.719
  20  19.233  0.160  5.239   1.765   0.922   -1.751
  30  19.367  0.187  5.746   2.984   2.008   -2.933
  40  18.944  0.233  6.576   4.013   3.459   -3.887
  50  17.894  0.272  7.452   4.474   4.971   -4.504
  60  16.456  0.282  8.182   4.370   6.304   -4.989
  70  14.937  0.265  8.712   3.982   7.435   -5.621
  80  13.519  0.238  9.074   3.546   8.417   -6.558
 100  11.191  0.183  9.486   2.836  10.035   -9.468
 120   9.470  0.144  9.688   2.378  11.298  -13.580
 150   7.657  0.108  9.834   1.998  12.731  -21.410
 200   5.783  0.077  9.933   1.752  14.359  -37.393
 300   3.872  0.050  9.992   1.742  16.260  -75.482
maximum at 27.5 K, kT/width 0.237
shift at maximum 19.374 +- 0.177 meV
rise above 0 K 0.984 +- 0.098 meV (paired samples)
fall from maximum to 300 K 15.502 +- 0.155 meV
equilibrium shift of an infinite system: at maximum 42.268, at 300 K 3.868 meV
MC sample 1, 0.0 K: shift 17.936 +- 0.032, equations 17.945 meV, hops 2.6
MC sample 1, 27.5 K: shift 18.662 +- 0.034, equations 18.650 meV, hops 935.8
MC sample 1, 300.0 K: shift 3.932 +- 0.069, equations 3.871 meV, hops 9306.2
boxes of 1200 sites at maximum: 19.718 +- 0.168 meV
attempt rate doubled: shift at 27.5 K changes by 0.835 meV
stimulated phonon factor for a step of 10 meV at maximum (larger for smaller steps) 1.015
share of sites with a neighbour nearer than the decay length 0.396
pair density 3.0e+09 cm^-2: mean site filling met at maximum 0.048
rough masses 0.07, 0.20 m0; exciton binding 9.0 meV
dissociated share, estimate without site blocking or free excitons, at 27.5 K: 0.002
dissociated share, estimate without site blocking or free excitons, at 300.0 K: 0.989
verified
```
